\section*{True capacitance of a leaky capacitor from readings at two frequencies}

\section*{Exercise}

A thin-film capacitor leaks, and its contacts have resistance. Model it as a capacitance $C$ in parallel with a shunt resistance $R_p$, the pair being in series with a resistance $R_s$. All three are constants for a small alternating signal at fixed bias. An impedance meter in parallel mode reports $C_m$ and the dissipation $D$, defined through the measured admittance
\begin{equation}
Y=\omega C_m\,(D+j),\qquad \omega=2\pi f,
\label{eq:meter}
\end{equation}
with time dependence $e^{+j\omega t}$. The readings are
\begin{align*}
f_1=5\ \text{MHz}:&\quad C_{m1}=14.589\ \text{pF},\quad D_1=0.2971,\\
f_2=1\ \text{MHz}:&\quad C_{m2}=14.877\ \text{pF},\quad D_2=0.7827.
\end{align*}
They are synthetic: the circuit's differential equation was integrated in time under a sinusoidal voltage, the fundamental of the current was extracted, and the results were rounded as on a display.

\begin{enumerate}
\item Find $C$ from the four readings, without knowing $R_s$ or $R_p$.
\item Find $R_p$ and $R_s$. Is there a consistency check?
\item Explain why neither $C_{m1}$ nor $C_{m2}$ equals $C$.
\item The meter has independent random errors of $0.10\,\%$ in $|Z|$ and $1.00$ mrad in phase (one standard deviation) at each frequency. How uncertain is $C$? What happens with the pair 100 and 10 kHz?
\end{enumerate}

\section*{Hints}

\begin{enumerate}
\item A series resistance adds to an impedance, not to an admittance. Which part of $Z=1/Y$ is free of $R_s$?
\item Form $y=C_m(1+D^2)$ at each frequency and look at $f^2y$ as a function of $f^2$.
\item Four real readings determine three unknowns. One relation is left over.
\item For the errors, write $Z=|Z|e^{-j\varphi}$ and show that $D=\cot\varphi$.
\end{enumerate}

\section*{Solution}

\subsection*{1. The capacitance}

Invert \eqref{eq:meter}, multiplying numerator and denominator by $D-j$:
\begin{equation}
Z=\frac{1}{\omega C_m(D+j)}=\frac{D-j}{\omega C_m(1+D^2)}=\frac{D-j}{\omega y}.
\label{eq:zmeter}
\end{equation}
The circuit has
\begin{equation}
Z=R_s+\frac{R_p}{1+j\omega R_pC}
=R_s+\frac{R_p(1-j\omega R_pC)}{1+\omega^2R_p^2C^2}.
\label{eq:zcircuit}
\end{equation}
Since $R_s$ is real, it is absent from the imaginary part. Equating $-\operatorname{Im}Z$ in the two expressions and taking reciprocals gives
\begin{equation*}
\omega y=\frac{1+\omega^2R_p^2C^2}{\omega R_p^2C}
\quad\Longrightarrow\quad
y=C+\frac{1}{\omega^2R_p^2C}.
\end{equation*}
With the leakage corner frequency $f_0=1/(2\pi R_pC)$, the last term is $Cf_0^2/f^2$, so
\begin{equation}
f^2y=C f^2+C f_0^2 .
\label{eq:line}
\end{equation}
This is a straight line in $f^2$ with slope $C$. Subtracting its values at the two frequencies removes the intercept:
\begin{equation}
C=\frac{f_1^2y_1-f_2^2y_2}{f_1^2-f_2^2}.
\label{eq:C}
\end{equation}
The result is exact for this circuit. It needs the same $C$ and $R_p$ at both frequencies, but not the same $R_s$: any purely real series term drops out at each frequency separately. A physical series element whose resistance changes with frequency also has a reactance, however, and that does not drop out. For example, $300\ \Omega+30\ \Omega/(1+jf/2.2\ \text{MHz})$ has a real part of $305\ \Omega$ at $f_1$ and $325\ \Omega$ at $f_2$, and it shifts the recovered $C$ of this exercise by $-0.57\,\%$.

For the readings,
\begin{align*}
y_1&=14.589\,(1+0.2971^2)=15.877\ \text{pF},\\
y_2&=14.877\,(1+0.7827^2)=23.991\ \text{pF},\\
C&=\frac{396.92-23.99}{25-1}\ \text{pF}=15.539\ \text{pF}.
\end{align*}
The value used to generate the data was $15.5391$ pF. The recovered value, $15.5387$ pF before rounding, is $0.003\,\%$ below it. With unrounded readings the recovery reproduces $C$, $R_p$ and $R_s$ to within one part in $10^5$, so this small difference comes from rounding the display.

\subsection*{2. The resistances and the spare relation}

From \eqref{eq:line} at $f_1$, the intercept is $Cf_0^2=f_1^2(y_1-C)$. Inserting \eqref{eq:C},
\begin{align*}
Cf_0^2&=f_1^2\,\frac{y_1(f_1^2-f_2^2)-f_1^2y_1+f_2^2y_2}{f_1^2-f_2^2}
=\frac{f_1^2f_2^2\,(y_2-y_1)}{f_1^2-f_2^2}.
\end{align*}
Division by \eqref{eq:C} gives
\begin{equation}
f_0^2=\frac{f_1^2f_2^2\,(y_2-y_1)}{f_1^2y_1-f_2^2y_2},
\qquad R_p=\frac{1}{2\pi f_0C},
\label{eq:f0}
\end{equation}
where the positive root is taken because $R_p>0$. Numerically,
\begin{equation*}
f_0^2=\frac{25\times 8.114}{372.93}\ \text{MHz}^2=0.544\ \text{MHz}^2,
\end{equation*}
so $f_0=0.7375$ MHz and $R_p=13.89\ \text{k}\Omega$, in agreement with the input $13.889\ \text{k}\Omega$.

The real parts of \eqref{eq:zmeter} and \eqref{eq:zcircuit}, with $\omega R_pC=f/f_0$, give
\begin{equation}
R_s=\frac{D}{\omega y}-\frac{R_p}{1+(f/f_0)^2}.
\label{eq:Rs}
\end{equation}
Each frequency supplies its own estimate:
\begin{align*}
f_1:&\quad R_s=595.65-295.73=299.92\ \Omega,\\
f_2:&\quad R_s=5192.40-4892.75=299.65\ \Omega.
\end{align*}
The input was $300\ \Omega$. Agreement of the two estimates is the consistency check. The estimate from $f_2$ is the less sharp one, because there $R_s$ is a small difference of two large numbers.

If leakage vanishes, $f_0\to0$ and $y_1=y_2=C$: one frequency then suffices for $C$. In that limit noise or uncorrected lead inductance can make $y_2<y_1$, and \eqref{eq:f0} yields no real $R_p$, because $y_2-y_1$ is of second order in $1/R_p$. The real parts are of first order: for $f\gg f_0$, $\operatorname{Re}Z\approx R_s+1/(\omega^2R_pC^2)$. If $R_s$ is the same at both frequencies, their difference can still give $R_p$. With leakage 30 times smaller than here and the errors of part 4, $y_2<y_1$ occurs in about one case in three, yet a fit of the circuit to all four readings gives $1/R_p$ to about $4\,\%$.

\subsection*{3. Why the direct readings are wrong}

Let $G=1/R_p$ and $Y_p=G+j\omega C$. Then $Z=R_s+1/Y_p$, and
\begin{equation*}
Y=\frac{Y_p}{1+R_sY_p}
=\frac{(G+j\omega C)(1+R_sG-j\omega R_sC)}{(1+R_sG)^2+(\omega R_sC)^2}.
\end{equation*}
The imaginary part of the numerator is $\omega C(1+R_sG)-\omega R_sCG=\omega C$. Its real part is $G(1+R_sG)+\omega^2R_sC^2$. Hence
\begin{align}
C_m&=\frac{C}{(1+R_s/R_p)^2+(\omega R_sC)^2},\label{eq:Cm}\\
D&=\frac{1+R_s/R_p}{\omega R_pC}+\omega R_sC.\label{eq:D}
\end{align}
The parallel reading is low by $6.11\,\%$ at $f_1$ and by $4.26\,\%$ at $f_2$, relative to the true $C$. Lowering the frequency further does not cure this: as $\omega\to0$, $C_m\to C/(1+R_s/R_p)^2$, which is still $4.2\,\%$ low here. The quantity $y$ errs the other way, by $f_0^2/f^2$: it is high by $2.17\,\%$ at $f_1$ and $54.39\,\%$ at $f_2$. It is free of $R_s$ but not of leakage.

The two terms of \eqref{eq:D} have a product independent of $\omega$, so their sum is least when they are equal:
\begin{equation}
D_{\min}=2\sqrt{\frac{R_s}{R_p}\left(1+\frac{R_s}{R_p}\right)}
\quad\text{at}\quad
\omega=\frac1C\sqrt{\frac{1+R_s/R_p}{R_sR_p}} .
\label{eq:Dmin}
\end{equation}
Here $D_{\min}=0.297$ at $5.07$ MHz, close to $f_1$. For a uniform film at fixed bias $R_p$ is inversely proportional to area. If $R_s$ is held fixed, a smaller capacitor therefore has a smaller $D_{\min}$. The corner $f_0$ does not change, because $R_pC$ is independent of area.

\subsection*{4. Uncertainty and choice of frequencies}

Write $Z=|Z|e^{-j\varphi}$. Equation \eqref{eq:zmeter} shows that $\cot\varphi=D$ and $|Z|\sin\varphi=1/(\omega y)$. Let $m$ be the relative error of $|Z|$ and $p$ the error of $\varphi$ in radians. Differentiating the logarithm of $y$,
\begin{equation*}
\varepsilon\equiv\frac{\delta y}{y}=-m-\cot\varphi\;p=-(m+Dp).
\end{equation*}
A phase error is thus multiplied by $D$. Next vary \eqref{eq:C}, using $f_i^2y_i=C(f_i^2+f_0^2)$, and divide numerator and denominator by $f_1^2$. With $r=f_2/f_1$ and $w=f_0^2/f_1^2$,
\begin{equation}
\frac{\delta C}{C}=\frac{(1+w)\,\varepsilon_1-(r^2+w)\,\varepsilon_2}{1-r^2}.
\label{eq:err}
\end{equation}
If $\varepsilon_1=\varepsilon_2$, as for a common scale error, the right side reduces to that same $\varepsilon$. Independent errors add in squares:
\begin{equation}
\frac{\sigma_C^2}{C^2}=
\frac{(1+w)^2(\sigma_m^2+D_1^2\sigma_p^2)+(r^2+w)^2(\sigma_m^2+D_2^2\sigma_p^2)}{(1-r^2)^2}.
\label{eq:sigma}
\end{equation}
For the example $r^2=0.04$ and $w=0.0218$. The first term dominates, and
\begin{equation*}
\frac{\sigma_C}{C}\approx\frac{10^{-3}}{0.96}
\sqrt{1.022^2(1+0.297^2)+0.062^2(1+0.783^2)}
=0.111\,\%.
\end{equation*}
A simulation with 100\,000 random error sets also gave $0.111\,\%$. The same errors scatter the difference of the two $R_s$ estimates by $11.4\ \Omega$, so on a real meter the consistency check detects only discrepancies well above that.

For 100 and 10 kHz, $w\approx54$: both readings lie far below $f_0$, where leakage carries most of the current. The two coefficients in \eqref{eq:err} are then large and nearly equal, and by \eqref{eq:D} $D$ is about 75 at 10 kHz. Equation \eqref{eq:sigma} gives $416\,\%$. The linear law is still a fair guide here, because \eqref{eq:C} is linear in $y_1$ and $y_2$, whose own relative errors are only about $0.8\,\%$ and $7.5\,\%$. The error of $C$ is large because the numerator of \eqref{eq:C} is a small difference of two nearly equal numbers. With this pair \eqref{eq:C} does not determine $C$. A least-squares fit of the circuit to all four readings, which must assume the same $R_s$ at both frequencies, does better, about $16\,\%$, but is still poor. For \eqref{eq:C} the upper frequency should be well above $f_0$ and not far above the minimum of $D$ (the optimum is broad: with $f_2=1$ MHz, \eqref{eq:sigma} gives $0.11\,\%$ from 5 to 15 MHz and $0.18\,\%$ at 50 MHz), and the two frequencies should be well separated, since $1-r^2$ stands in the denominator. The lower frequency must not be so low, however, that the term with $D_2$ in \eqref{eq:sigma} dominates, because $D_2$ grows as $1/f_2$ there.

\subsection*{The model beside a real capacitor}

The data were generated with rough illustrative values for ultrathin SiO$_2$ under a metal gate on $p$-type silicon, in accumulation at room temperature: a $30\ \mu$m square gate, physical oxide thickness $1.6$ nm, and leakage of $2\ \text{A/cm}^2$ rising with logarithmic slope $s=4\ \text{V}^{-1}$. The leakage current is $I_0=18\ \mu$A, and $R_p=1/(sI_0)$. Leakage of such films varies steeply with thickness and bias, and $R_s$ depends on the layout, so other devices may have quite different $f_0$ and $D_{\min}$. A rough oxide voltage of 1 V gives a field of $6.3$ MV/cm, below a rough breakdown field of 15 MV/cm. The steady drop across $R_s$ is $5.4$ mV, a small correction to the bias.

The largest correction concerns what $C$ means. The recovered $1.73\ \mu\text{F/cm}^2$ corresponds, with relative permittivity $3.9$, to an equivalent thickness of $2.00$ nm. The extra $0.40$ nm was put into the model to represent the finite depth of the accumulation charge in the silicon. Reading the equivalent thickness as the oxide thickness would overestimate the latter by $25\,\%$. The method removes the errors that $R_s$ and $R_p$ cause in the stated circuit; it does not separate oxide from semiconductor.

A frequency-dependent shunt also breaks the assumptions. If its conductance is larger by a fraction $\kappa$ at $f_2$ only, $f_0^2$ there grows by about $2\kappa f_0^2$, and the numerator of \eqref{eq:C} falls by $2\kappa Cf_0^2$:
\begin{equation*}
\frac{\delta C}{C}\approx-\frac{2\kappa f_0^2}{f_1^2-f_2^2}.
\end{equation*}
For $\kappa=5\,\%$ this is $-0.227\,\%$; full recovery gives $-0.232\,\%$.

Tunnelling leakage is nonlinear. For a current $I_0(e^{su}-1)$ with $u=a\cos\omega t$, the cubic term $(sa)^3\cos^3\omega t/6$ contributes $(sa)^3/8$ to the fundamental, so the conductance rises by the fraction $(sa)^2/8$. At 25 mV rms, $a=35.4$ mV and the rise is $0.25\,\%$. Time integration gives $0.224\,\%$. Part of the difference arises because $R_s$ takes a share of the voltage: the film sees the amplitude $a/|1+R_sY_p|$, whose square is $a^2C_m/C$ by \eqref{eq:Cm}, $4$ to $6\,\%$ below $a^2$. In the recovery the effect appears almost entirely as a change of $R_p$; the computed error of $C$ is only about $10^{-5}\,\%$.

\section*{Variation 1: inductance of the leads}

\textit{Leads of inductance $L=0.20\ \mu$H are left uncorrected. How far does $C$ move?}

Let $y_0$ be the value without inductance. The added impedance $j\omega L$ reduces $-\operatorname{Im}Z$:
\begin{equation*}
\frac1{\omega y}=\frac1{\omega y_0}-\omega L
\quad\Longrightarrow\quad
y=\frac{y_0}{1-\omega^2Ly_0}\approx y_0+\omega^2Ly_0^2,
\end{equation*}
for $\omega^2Ly_0\ll1$ (it is $0.003$ at $f_1$). Multiply by $\omega^2$ and use $\omega^2y_0=C(\omega^2+\omega_0^2)$, with $\omega_0=2\pi f_0$. The change of the slope is
\begin{equation*}
\delta C=LC^2\,\frac{(\omega_1^2+\omega_0^2)^2-(\omega_2^2+\omega_0^2)^2}{\omega_1^2-\omega_2^2}.
\end{equation*}
Factorizing the difference of squares,
\begin{equation}
\frac{\delta C}{C}\approx LC\,(\omega_1^2+\omega_2^2+2\omega_0^2).
\label{eq:L}
\end{equation}
This gives $+0.332\,\%$; recovery from the full impedance gives $+0.333\,\%$. The two estimates of $R_s$ become $302.2$ and $322.7\ \Omega$. Their difference of $20.5\ \Omega$ is less than twice the $11.4\ \Omega$ scatter found above, so a single noisy measurement would not reveal the inductance reliably. Raising $f_1$ reduces the influence of leakage on the recovered $C$ but increases the error from inductance.

\section*{Variation 2: resistance spread under the gate}

\textit{The series resistance is that of a uniform layer under the gate, of total resistance $R=900\ \Omega$, contacted at one edge. There is no other series resistance. What does the method return?}

Let $x$ run from the contact at 0 to the far edge at 1. The current along the layer is $I=-V'/R$, and it loses $Y_pV$ per unit $x$ through the film, so $V''=RY_pV$. No current leaves the far edge: $V'(1)=0$. With $q^2=RY_p$, the solution is $V\propto\cosh[q(1-x)]$, and
\begin{equation*}
Z=\frac{V(0)}{I(0)}=\frac{R\coth q}{q}.
\end{equation*}
For small $q$, $\coth q=1/q+q/3-q^3/45+\dots$, hence
\begin{equation}
Z=\frac1{Y_p}+\frac R3-\frac{R^2Y_p}{45}+\dots
\label{eq:dist}
\end{equation}
The second term is a lumped resistance of $300\ \Omega$, which drops out of $C$. The imaginary part of the third, $-\omega R^2C/45$, acts as a negative inductance $-R^2C/45=-0.28\ \mu$H. Equation \eqref{eq:L} then gives
\begin{equation*}
\frac{\delta C}{C}\approx-\frac{R^2C^2}{45}\,(\omega_1^2+\omega_2^2+2\omega_0^2)=-0.465\,\%.
\end{equation*}
A ladder of 400 sections, which does not use the expansion, gives $-0.456\,\%$. The error grows as $R^2$ at fixed $C$, $R_p$ and frequencies, as long as $|q|^2$ is small; here $|q|^2\approx0.44$ at $f_1$. At this size it is about four times the random uncertainty of the example, and averaging repeated readings does not reduce it.

The numerical output follows.

\section*{Calculated quantities}
\begin{verbatim}
Gate side 30 um; area 9.00e-06 cm2
Relative permittivity 3.9
Physical oxide thickness 1.60 nm
Equivalent thickness, input 2.00 nm
Leakage density 2.0 A/cm2
Leakage log slope 4.0 1/V
Leakage current 18.00 uA
True C 15.5391 pF
True Rp 13.8889 kOhm; true Rs 300.0 Ohm
True leakage corner f0 0.7374 MHz
Frequencies f1 5.0 MHz, f2 1.0 MHz
Reading at f1: Cm 14.589 pF, D 0.2971
Reading at f2: Cm 14.877 pF, D 0.7827
Parallel-mode error at f1 -6.11 %
Parallel-mode error at f2 -4.26 %
y1 15.8767 pF; y2 23.9909 pF
Error of y1 as C 2.17 %
Error of y2 as C 54.39 %
f1^2 y1 396.919 F Hz2 (= pF MHz2)
f2^2 y2 23.991 F Hz2 (= pF MHz2)
Recovered C 15.5387 pF
Recovered C error -0.0029 %
Recovered f0 0.7375 MHz
Recovered Rp 13.8876 kOhm
Recovered Rs from f1 299.92 Ohm
Recovered Rs from f2 299.65 Ohm
C per area 1.7265 uF/cm2
Recovered equivalent thickness 2.0001 nm
Excess over physical oxide 0.400 nm
Minimum D 0.2971 at 5.072 MHz
Magnitude error, 1 sigma 0.10 %
Phase error, 1 sigma 1.00 mrad
Sigma of C, law 0.1113 %
Sigma of C, Monte Carlo 0.1112 %
Sigma of Rs difference 11.41 Ohm
Low pair 100 and 10 kHz
Low-pair sigma of C, linear law 416 %
Shunt conductance rise at f2 5.0 %
C error from it -0.232 %; law -0.227 %
Lead inductance 0.20 uH
C error from it 0.333 %; law 0.332 %
Rs with inductance: f1 302.2, f2 322.7 Ohm
Distributed layer resistance 900 Ohm
C error from it -0.456 %; law -0.465 %
Oscillator level 25 mV rms
C error, nonlinear leakage 0.00001 %
Shunt conductance shift 0.224 %
Small-amplitude law for it 0.250 %
DC drop across Rs 5.40 mV
Rough oxide voltage 1.0 V
Oxide field 6.25 MV/cm
Rough breakdown field 15 MV/cm
\end{verbatim}
